# Scaling limits of the X mode and the hybrid resonances in a multipolar ECR oxygen plasma

A wave travelling across a magnetic field $B$ with its electric field perpendicular to $B$ is the extraordinary, or X, mode. Its refractive index depends on density, field and ion mass through three dimensionless groups. These groups fix where the wave is resonant, where it is cut off, and how both places move in a multipolar source driven at 2.45 GHz.

## Premises and dimensionless groups

The plasma is cold, collisionless and quasi-neutral, with electrons of density $n_e$ and one species of singly charged ions, $\mathrm{O_2^+}$, of mass 31.998 amu. Fields vary as $e^{-i\omega t}$, and $n=kc/\omega$ is the refractive index. All cyclotron frequencies are positive magnitudes:

$$\omega_{ce}=\frac{eB}{m_e},\quad \omega_{ci}=\frac{eB}{m_i},\quad \omega_{pe}^2=\frac{n_ee^2}{\varepsilon_0m_e},\quad \omega_{pi}^2=\frac{n_ee^2}{\varepsilon_0m_i}.$$

With the wave frequency these are five rates. Both ion rates follow from the electron rates and the mass ratio $\mu=m_e/m_i$, since $\omega_{ci}=\mu\omega_{ce}$ and $\omega_{pi}^2=\mu\omega_{pe}^2$. A dimensionless index can therefore depend on three groups:

$$X=\frac{\omega_{pe}^2}{\omega^2},\qquad Y=\frac{\omega_{ce}}{\omega},\qquad \mu .$$

Here $\mu$ = 1.71 × 10⁻⁵. The resonance frequencies do not contain $\omega$, so in units of $\omega_{ce}$ they depend on $\mu$ and $N=\omega_{pe}^2/\omega_{ce}^2=X/Y^2$.

## Index, cutoffs and resonances

Let $\omega_p^2=\omega_{pe}^2+\omega_{pi}^2$. Adding the electron and ion currents gives

$$R=1-\frac{\omega_p^2}{(\omega-\omega_{ce})(\omega+\omega_{ci})},\qquad L=1-\frac{\omega_p^2}{(\omega+\omega_{ce})(\omega-\omega_{ci})},$$

with $S=(R+L)/2$, $D=(R-L)/2$ and $P=1-\omega_p^2/\omega^2$. For $k$ along axis 1 and $B$ along axis 3, the wave equation reads

$$SE_1-iDE_2=0,\quad iDE_1+(S-n^2)E_2=0,\quad (P-n^2)E_3=0 .$$

The O mode has $n^2=P$. The X mode has $n^2=(S^2-D^2)/S=RL/S$. Its field ratio $E_1/E_2=iD/S$ diverges as $S\to0$ with $D\neq0$, so at the resonance the field turns along $k$.

Setting $R=0$ or $L=0$ gives the positive cutoff frequencies

$$\omega_{R,L}=\pm\frac{\omega_{ce}-\omega_{ci}}{2}+\sqrt{\left(\frac{\omega_{ce}+\omega_{ci}}{2}\right)^2+\omega_p^2}.$$

Setting $S=0$ gives a quadratic in $x=\omega^2$:

$$F(x)=x^2-(\omega_p^2+\omega_{ce}^2+\omega_{ci}^2)\,x+\omega_{ce}\omega_{ci}(\omega_{ce}\omega_{ci}+\omega_p^2)=0 .$$

Its roots are the squares of the upper and lower hybrid frequencies, and the index factorises:

$$n^2=\frac{(\omega^2-\omega_R^2)(\omega^2-\omega_L^2)}{(\omega^2-\omega_{UH}^2)(\omega^2-\omega_{LH}^2)} .$$

The order of the four frequencies follows from signs of $F$.

- At $x=\omega_{ce}\omega_{ci}$, $F=-\omega_{ce}\omega_{ci}(\omega_{ce}-\omega_{ci})^2<0$. Hence $\omega_{LH}^2<\omega_{ce}\omega_{ci}<\omega_{UH}^2$.
- At $x=\omega_L^2$, $F=(\omega_L+\omega_{ce})(\omega_L-\omega_{ci})(\omega_L-\omega_R)\,\omega_L$. This is negative because $\omega_{ci}<\omega_L<\omega_R$, so $\omega_L$ lies between the resonances.
- At $x=\omega_R^2$, $F=(\omega_R-\omega_{ce})(\omega_R+\omega_{ci})(\omega_R-\omega_L)\,\omega_R>0$. Since $\omega_R^2>\omega_{ce}^2>\omega_{ce}\omega_{ci}$, $\omega_R$ lies above $\omega_{UH}$.

The X mode is therefore evanescent in two bands, $\omega_{LH}<\omega<\omega_L$ and $\omega_{UH}<\omega<\omega_R$.

## Upper hybrid frequency and its gap

Expanding the larger root of $F$ to first order in $\mu$ at fixed $N$ gives

$$\omega_{UH}^2=\omega_{pe}^2+\omega_{ce}^2+\frac{\omega_{pi}^2\omega_{pe}^2}{\omega_{pe}^2+\omega_{ce}^2}+O(\mu^2).$$

Relative to the first two terms, the ion term is $\mu N^2/(1+N)^2$, which is smaller than $\mu$. With immobile ions, $\mu=0$, the two density limits are

$$\omega_{UH}\simeq\omega_{ce}\left(1+\frac N2\right)\ (N\ll1),\qquad \omega_{UH}\simeq\omega_{pe}\left(1+\frac1{2N}\right)\ (N\gg1).$$

The leading terms meet at $N=1$, where $\omega_{pe}=\omega_{ce}$. In the same limit the width of the upper evanescent band is

$$\frac{\omega_R-\omega_{UH}}{\omega_{ce}}=\frac12+\sqrt{\frac14+N}-\sqrt{1+N}\simeq
\begin{cases}\dfrac N2-\dfrac{7N^2}{8}, & N\ll1\\ \dfrac12-\dfrac{3}{8\sqrt N}, & N\gg1.\end{cases}$$

The width grows in proportion to density at first and then saturates at half the electron cyclotron frequency. The leading terms again meet at $N=1$.

## Lower hybrid frequency

The product of the roots of $F$ equals its constant term, and their sum equals the coefficient of $-x$. Replacing the larger root by that sum gives

$$\omega_{LH}^2\simeq\frac{\omega_{ce}\omega_{ci}(\omega_{ce}\omega_{ci}+\omega_p^2)}{\omega_p^2+\omega_{ce}^2+\omega_{ci}^2}.$$

The relative error is $\omega_{LH}^2$ divided by the sum. It is smaller than $\mu$, because $\omega_{LH}^2<\mu\omega_{ce}^2$. Dropping further terms of relative order $\mu$ gives the reciprocal form

$$\frac1{\omega_{LH}^2}\simeq\frac1{\omega_{pi}^2+\omega_{ci}^2}+\frac1{\omega_{ce}\omega_{ci}} .$$

For $\mu\ll1$ this has three density regimes:

| Regime | $\omega_{LH}^2$ with leading correction |
|---|---|
| $N\ll\mu$ | $\omega_{ci}^2(1+N/\mu)$ |
| $\mu\ll N\ll1$ | $\omega_{pi}^2(1-N+\mu/N)$ |
| $N\gg1$ | $\omega_{ce}\omega_{ci}(1-1/N)$ |

The leading terms meet at $N=\mu$, where $\omega_{pi}=\omega_{ci}$, and at $N=1$.

At fixed density, the same table read from bottom to top describes a rising field. First $\omega_{LH}$ grows in proportion to $B$, then it levels off at $\omega_{pi}$, and finally it follows $\omega_{ci}$. The crossover fields are $\sqrt{n_em_e/\varepsilon_0}$ and $\sqrt{n_em_i/\varepsilon_0}$.

## Fixed generator frequency

At the generator frequency the ions are taken as immobile, $\mu=0$. The index becomes

$$n^2=1-\frac{X(1-X)}{1-X-Y^2}=\frac{(1-X)^2-Y^2}{1-X-Y^2}.$$

Expanding in each parameter with the other held fixed gives:

| Limit | $n^2$ | Condition |
|---|---|---|
| Low density | $1-\dfrac{X}{1-Y^2}-\dfrac{X^2Y^2}{(1-Y^2)^2}$ | $X\ll1$ and $X\ll\lvert1-Y^2\rvert$ |
| High density | $1-X+Y^2$ | $X\gg1$ and $X\gg Y^2$ |
| Low field | $1-X-\dfrac{XY^2}{1-X}$ | $Y^2\ll\lvert1-X\rvert$ |
| High field | $1+\dfrac{X(1-X)}{Y^2}$ | $Y^2\gg1$ and $Y^2\gg X$ |

The low-density series fails at $Y=1$, where the full expression gives $n^2=2-X$. For $X>0$ the X mode is thus finite at the electron cyclotron field. Its resonance sits at the lower field $Y=\sqrt{1-X}$.

Two densities separate the regimes. They are set by $n_c=\varepsilon_0m_e\omega^2/e^2$, where $X=1$.

- **$n_e<n_c$:** a resonance exists at $Y=\sqrt{1-X}$ and a cutoff at $Y=1-X$. The wave is evanescent between them.
- **$n_c<n_e<2n_c$:** no field satisfies $S=0$. The wave propagates for $Y>X-1$, which includes $Y=1$.
- **$n_e>2n_c$:** the wave is evanescent at $Y=1$.

## Mapping onto a multipolar field

Consider parallel magnet rows of alternating polarity with spacing $a$. Keep the lowest harmonic of the field, and follow the wall normal halfway between two rows. On this line the field is parallel to the wall and has magnitude

$$B(s)=B_w e^{-s/\ell},\qquad \ell=a/\pi,$$

where $s$ is the distance from the magnet plane. A wave travelling along the line crosses $B$ at a right angle. The density is taken as uniform.

For $X<1$, the conditions on $Y$ become distances. Measured from the surface $Y=1$ into the weaker field, the resonance and the cutoff lie at

$$\delta_{UH}=\frac{\ell}{2}\ln\frac1{1-X},\qquad \delta_R=2\,\delta_{UH}.$$

The resonance is midway between the cyclotron surface and the cutoff. At low density $\delta_{UH}\simeq\ell X/2+\ell X^2/4$. As $X\to1$ it diverges logarithmically. It reaches $\ell/2$ at $X=1-1/e$.

A wave from the magnet side reaches the resonance without meeting a cutoff. A wave from the weak-field side meets the cutoff first and must cross the evanescent layer. The local decay exponent of that layer is

$$\eta=\frac{\omega}{c}\int_{\delta_{UH}}^{\delta_R}\sqrt{-n^2}\,d\delta .$$

With $t=Y^2$ and $g=1-X$, so that $d\delta=-\ell\,dt/(2t)$, this becomes

$$\eta=\frac{\omega\ell}{2c}\int_{g^2}^{g}\sqrt{\frac{t-g^2}{g-t}}\;\frac{dt}{t}=\frac{\pi}{2}\,\frac{\omega\ell}{c}\left(1-\sqrt{1-X}\right).$$

At low density $\eta\simeq(\pi/4)(\omega\ell/c)X$. As $X\to1$ it approaches the finite value $(\pi/2)(\omega\ell/c)$, although the layer itself becomes infinitely wide. The new group $\omega\ell/c$ compares the field decay length with the wavelength. If it exceeds $2/\pi$, the exponent reaches 1 at

$$X_1=1-\left(1-\frac{2c}{\pi\omega\ell}\right)^2 .$$

## Numbers at the generator frequency

At 2.45 GHz the cyclotron field is 87.5 mT and $n_c$ is 7.45 × 10¹⁶ m⁻³. The model source has an assumed row spacing of 60 mm and an assumed field $B_w$ of 200 mT on the chosen line. This gives $\ell$ = 19.1 mm and $\omega\ell/c$ = 0.981. The cyclotron surface lies 15.8 mm from the magnet plane.

Three assumed densities give:

| $n_e$ (m⁻³) | $X$ | Resonance field (mT) | Cutoff field (mT) | $\delta_{UH}$ (mm) | $\eta$ |
|---|---|---|---|---|---|
| 10¹⁶ | 0.134 | 81.4 | 75.8 | 1.38 | 0.107 |
| 3 × 10¹⁶ | 0.403 | 67.6 | 52.3 | 4.92 | 0.350 |
| 6 × 10¹⁶ | 0.806 | 38.6 | 17.0 | 15.7 | 0.862 |

In all three rows $\eta<1$. The crossover $\eta=1$ lies at $X_1$ = 0.877, or 6.53 × 10¹⁶ m⁻³.

For the middle density, the lower hybrid frequency at the cyclotron surface is $\omega_{LH}/2\pi$ = 5.44 MHz. Its high-density ceiling there, $\sqrt{\omega_{ce}\omega_{ci}}/2\pi$, is 10.1 MHz, and the ion cyclotron frequency is 42.0 kHz. At this density the two crossover fields of $\omega_{LH}$ are 55.6 mT and 13.4 T. The cyclotron surface lies between them, in the regime where $\omega_{LH}$ turns from $\sqrt{\omega_{ce}\omega_{ci}}$ towards $\omega_{pi}$.

## Scaling rules

To keep the same wave pattern at another generator frequency, hold $X$, $Y$, $\mu$ and $\omega\ell/c$ fixed. Then

$$n_e\propto\omega^2,\qquad B_w\propto\omega,\qquad a\propto\frac1\omega .$$

Doubling the frequency calls for four times the density, twice the field and half the row spacing. All distances in the pattern halve, while $\eta$ stays the same.

At fixed frequency, the resonance moves with density according to

$$n_e\frac{d\delta_{UH}}{dn_e}=\frac{\ell}{2}\,\frac{X}{1-X}.$$

For the middle density this is 6.44 mm per unit relative change in density. The factor $1/(1-X)$ makes the resonance position increasingly sensitive as $n_e$ approaches $n_c$.